# Why equipartition works for summed phonon absorption and emission: verification in Python

```python
"""
Result under test: for a thermal phonon mode with x = hbar*omega/(k*T),
    2N+1 = (2/x) * (1 + x**2/12 - x**4/720 + ...),
where N is the mean phonon number. Equipartition keeps only 2/x.
Absorption has weight N and emission has weight N+1.
Also tested: what energy exchange, a subband edge and Fermi occupation
do to this correction, and its average over the phonons of a thin channel.
The example is a silicon-like channel with rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq


def mean_number(x):
    """Mean phonon number from the explicit Boltzmann sum over levels."""
    n = np.arange(int(60 / x) + 50)
    weight = np.exp(-n * x)
    return np.sum(n * weight) / np.sum(weight)


def planck(x):
    return 1 / np.expm1(x)


def sum_error(x):
    """Relative excess of 2N+1 over its equipartition value 2/x."""
    return (2 * mean_number(x) + 1) * x / 2 - 1


# Level sum against the closed forms, the reflection rule and the bound
for x in (0.05, 0.3, 1.0, 3.0, 8.0):
    number = mean_number(x)
    assert abs(number / planck(x) - 1) < 1e-10
    assert abs((2 * number + 1) * np.tanh(x / 2) - 1) < 1e-10
    assert abs(planck(-x) + number + 1) < 1e-10 * (number + 1)
    assert 0 < sum_error(x) < x**2 / 12

# Series coefficients extracted from the level sum
x_small = 0.05
coefficient_2 = sum_error(x_small) / x_small**2
coefficient_4 = (sum_error(0.2) - 0.2**2 / 12) / 0.2**4
assert abs(coefficient_2 * 12 - 1) < 1e-4
assert abs(coefficient_4 * 720 + 1) < 2e-3
slope_absorption = (x_small * mean_number(x_small) - 1) / x_small
slope_emission = (x_small * (mean_number(x_small) + 1) - 1) / x_small
# The next term of each slope is x/12, about 0.004 here
assert abs(slope_absorption + 0.5) < 0.005
assert abs(slope_emission - 0.5) < 0.005

# Smooth density of states g = sqrt(E), with energies in units of kT
energy_ratio, x_test = 2.0, 0.02
n_test = mean_number(x_test)
g = np.sqrt(energy_ratio)
g_first = 0.5 / g
g_second = -0.25 / g**3
rate = (n_test * np.sqrt(energy_ratio + x_test)
        + (n_test + 1) * np.sqrt(energy_ratio - x_test))
smooth_numeric = (rate * x_test / (2 * g) - 1) / x_test**2
smooth_formula = 1 / 12 - g_first / (2 * g) + g_second / (2 * g)
assert abs(smooth_numeric - smooth_formula) < 1e-4

# Channel example: rough typical values for a silicon-like channel
temperature = 300.0
width = 3e-9
mass_plane, mass_normal = 0.19, 0.92
velocity = 9000.0
sheet_density = 1e17
hbar, electron_mass = const.hbar, const.m_e
mev = 1e-3 * const.e
thermal = const.k * temperature
k_electron = np.sqrt(2 * mass_plane * electron_mass * thermal) / hbar
q2_plane = 2 * k_electron**2
q2_normal = 4 * np.pi**2 / (3 * width**2)
q_rms = np.sqrt(q2_plane + q2_normal)
phonon = hbar * velocity * q_rms
x = phonon / thermal
number = mean_number(x)
equipartition = 1 / x

# Form factor from its definition; u is normal wave vector times width
nodes, node_weights = np.polynomial.legendre.leggauss(240)
position = nodes / 2
density = 2 * np.cos(np.pi * position)**2
u = np.linspace(0, 200, 4001)
form = np.cos(np.outer(u, position)) @ (density * node_weights / 2)
form2 = form**2
norm = trapezoid(form2, u)
u2_mean = trapezoid(form2 * u**2, u) / norm
assert abs(u2_mean / (q2_normal * width**2) - 1) < 1e-4
angle = (np.arange(64) + 0.5) * np.pi / 64
plane_squared = 2 * k_electron**2 * (1 - np.cos(angle))
assert abs(np.mean(plane_squared) / q2_plane - 1) < 1e-12
q_all = np.sqrt((u[:, None] / width)**2 + plane_squared[None, :])
x_all = hbar * velocity * q_all / thermal
factor = np.mean(x_all * (planck(x_all) + 0.5), axis=1)
channel_error = trapezoid(form2 * factor, u) / norm - 1
# The fourth-order term changes the correction by less than one percent
assert abs(channel_error / (x**2 / 12) - 1) < 0.01

# Thermal displacement variance from a diagonalized oscillator
# Energy unit hbar*omega; length unit sqrt(hbar/(M*omega))
step = 0.14
grid = np.arange(-143, 144) * step
difference = np.arange(len(grid))[:, None] - np.arange(len(grid))
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 3, 2 / safe**2)
kinetic = kinetic * (1 - 2 * (np.abs(difference) % 2)) / (2 * step**2)
levels, states = eigh(kinetic + np.diag(grid**2 / 2))
boltzmann = np.exp(-x * (levels - levels[0]))
boltzmann /= boltzmann.sum()
variance = np.sum(boltzmann * (grid**2 @ states**2))
mean_energy = np.sum(boltzmann * levels)
assert abs(variance / (number + 0.5) - 1) < 1e-8
assert abs(mean_energy / (number + 0.5) - 1) < 1e-8


# Emission blocked below the phonon energy: constant density of states
def edge_average(power):
    absorb = quad(lambda e: e**power * np.exp(-e), 0, np.inf)[0]
    emit = quad(lambda e: e**power * np.exp(-e), x, np.inf)[0]
    return (number * absorb + (number + 1) * emit) / (2 / x) - 1


edge_rate = edge_average(0)
edge_momentum = edge_average(1)
edge_series = -x**2 / 6 + x**3 / 24
assert abs(edge_rate - (x * number - 1)) < 1e-8
assert abs(edge_momentum - (x * number * (1 + x / 2) - 1)) < 1e-8
# The next term, -x**4/720, is below 0.1 percent of the correction here
assert abs(edge_momentum / edge_series - 1) < 0.002

# Degenerate electrons: two valleys, two spins, one subband
states_area = 2 * mass_plane * electron_mass / (np.pi * hbar**2)
eta = np.log(np.expm1(sheet_density / (states_area * thermal)))
filled = quad(lambda e: 1 / (np.exp(e - eta) + 1), 0, 60)[0]
assert abs(filled * states_area * thermal / sheet_density - 1) < 1e-7
f_up = 1 / (np.exp(x) + 1)
f_down = 1 / (np.exp(-x) + 1)


def net_loss(f):
    out = f * (number * (1 - f_up) + (number + 1) * (1 - f_down))
    back = (1 - f) * ((number + 1) * f_up + number * f_down)
    return out - back


assert abs(net_loss(0.5)) < 1e-10
relaxation = (net_loss(0.51) - net_loss(0.49)) / 0.02
assert abs(relaxation - (2 * number + 1 + f_up - f_down)) < 1e-9
assert abs(relaxation * np.sinh(x) / 2 - 1) < 1e-9
degenerate_error = relaxation * x / 2 - 1
assert abs(degenerate_error / (-x**2 / 6) - 1) < 0.05

# Subband energies from the hard-wall formula, checked by differences
well_unit = (np.pi * hbar / width)**2 / (2 * electron_mass)
points = 800
spacing = 1 / (points + 1)
well_levels = eigh_tridiagonal(
    np.full(points, 2 / spacing**2), np.full(points - 1, -1 / spacing**2),
    eigvals_only=True, select="i", select_range=(0, 1))
assert np.allclose(well_levels / np.pi**2, [1, 4], rtol=1e-5)
subband_gap = 3 * well_unit / mass_normal
valley_gap = well_unit * (1 / mass_plane - 1 / mass_normal)

# Temperature of use, at the same phonon energy
x_ten = brentq(lambda y: sum_error(y) - 0.1, 0.2, 3)
temperature_ten = phonon / (const.k * x_ten)

print(f"x^2 coefficient from level sum: {coefficient_2:.6f}; 1/12 = {1/12:.6f}")
print(f"x^4 coefficient from level sum: {coefficient_4:.6f}; -1/720 = {-1/720:.6f}")
print(f"slope of absorption error at x = {x_small}: {slope_absorption:.4f}")
print(f"slope of emission error at x = {x_small}: {slope_emission:.4f}")
print(f"sqrt(E) states, E = {energy_ratio:.0f} kT, x = {x_test}:")
print(f"  x^2 coefficient, numeric: {smooth_numeric:.5f}")
print(f"  x^2 coefficient, formula: {smooth_formula:.5f}")
print(f"temperature: {temperature:.0f} K")
print(f"channel width: {width*1e9:.1f} nm")
print(f"in-plane mass: {mass_plane:.2f} electron masses")
print(f"confinement mass: {mass_normal:.2f} electron masses")
print(f"sound velocity: {velocity/1000:.1f} km/s")
print(f"thermal energy kT = electron energy: {thermal/mev:.3f} meV")
print(f"electron wave vector: {k_electron*1e-9:.4f} 1/nm")
print(f"rms in-plane phonon wave vector: {np.sqrt(q2_plane)*1e-9:.4f} 1/nm")
print(f"rms normal phonon wave vector: {np.sqrt(q2_normal)*1e-9:.4f} 1/nm")
print(f"rms total phonon wave vector: {q_rms*1e-9:.4f} 1/nm")
print(f"representative phonon energy: {phonon/mev:.3f} meV")
print(f"x: {x:.4f}; x^2: {x**2:.5f}")
print(f"equipartition number 1/x: {equipartition:.4f}")
print(f"N: {number:.4f}; N+1: {number+1:.4f}")
print(f"absorption deficit 1/x - N: {equipartition-number:.4f} quanta")
print(f"emission surplus N+1 - 1/x: {number+1-equipartition:.4f} quanta")
print(f"2/x: {2/x:.4f}; 2N+1: {2*number+1:.4f}")
print(f"N relative to 1/x: {100*(x*number-1):+.2f} %")
print(f"N+1 relative to 1/x: {100*(x*(number+1)-1):+.2f} %")
print(f"2N+1 relative to 2/x: {100*sum_error(x):+.4f} %")
print(f"x^2/12: {100*x**2/12:+.4f} %")
print(f"-x^4/720: {-100*x**4/720:+.5f} %")
print(f"average over channel phonons, elastic: {100*channel_error:+.4f} %")
print(f"oscillator variance, diagonalized: {variance:.6f} hbar/(M omega)")
print(f"oscillator energy, diagonalized: {mean_energy:.6f} hbar omega")
print(f"N + 1/2 from level sum: {number+0.5:.6f}")
print(f"subband edge, Maxwell mean rate: {100*edge_rate:+.2f} %")
print(f"subband edge, momentum-loss rate: {100*edge_momentum:+.3f} %")
print(f"-x^2/6 + x^3/24: {100*edge_series:+.3f} %")
print(f"sheet density: {sheet_density*1e-4:.1e} 1/cm2")
print(f"Fermi level above subband: {eta*thermal/mev:.2f} meV = {eta:.3f} kT")
print(f"degenerate, at Fermi level: {100*degenerate_error:+.2f} %")
print(f"-x^2/6: {-100*x**2/6:+.2f} %")
print(f"gap to second subband: {subband_gap/mev:.1f} meV = {subband_gap/thermal:.2f} kT")
print(f"gap to other valleys: {valley_gap/mev:.1f} meV = {valley_gap/thermal:.2f} kT")
print("same phonon energy at other temperatures:")
for t in (400.0, 77.0, 20.0):
    y = phonon / (const.k * t)
    print(f"  {t:.0f} K: x = {y:.3f}, error {100*sum_error(y):.2f} %, "
          f"x^2/12 = {100*y**2/12:.2f} %")
print(f"summed error reaches 10 % at x = {x_ten:.3f}, T = {temperature_ten:.1f} K")
print("PASS")
```

Running it gives:

```
x^2 coefficient from level sum: 0.083330; 1/12 = 0.083333
x^4 coefficient from level sum: -0.001388; -1/720 = -0.001389
slope of absorption error at x = 0.05: -0.4958
slope of emission error at x = 0.05: 0.5042
sqrt(E) states, E = 2 kT, x = 0.02:
  x^2 coefficient, numeric: -0.07292
  x^2 coefficient, formula: -0.07292
temperature: 300 K
channel width: 3.0 nm
in-plane mass: 0.19 electron masses
confinement mass: 0.92 electron masses
sound velocity: 9.0 km/s
thermal energy kT = electron energy: 25.852 meV
electron wave vector: 0.3591 1/nm
rms in-plane phonon wave vector: 0.5078 1/nm
rms normal phonon wave vector: 1.2092 1/nm
rms total phonon wave vector: 1.3115 1/nm
representative phonon energy: 7.769 meV
x: 0.3005; x^2: 0.09031
equipartition number 1/x: 3.3275
N: 2.8525; N+1: 3.8525
absorption deficit 1/x - N: 0.4750 quanta
emission surplus N+1 - 1/x: 0.5250 quanta
2/x: 6.6550; 2N+1: 6.7051
N relative to 1/x: -14.27 %
N+1 relative to 1/x: +15.78 %
2N+1 relative to 2/x: +0.7515 %
x^2/12: +0.7526 %
-x^4/720: -0.00113 %
average over channel phonons, elastic: +0.7499 %
oscillator variance, diagonalized: 3.352527 hbar/(M omega)
oscillator energy, diagonalized: 3.352527 hbar omega
N + 1/2 from level sum: 3.352527
subband edge, Maxwell mean rate: -14.27 %
subband edge, momentum-loss rate: -1.393 %
-x^2/6 + x^3/24: -1.392 %
sheet density: 1.0e+13 1/cm2
Fermi level above subband: 60.63 meV = 2.345 kT
degenerate, at Fermi level: -1.49 %
-x^2/6: -1.51 %
gap to second subband: 136.2 meV = 5.27 kT
gap to other valleys: 174.5 meV = 6.75 kT
same phonon energy at other temperatures:
  400 K: x = 0.225, error 0.42 %, x^2/12 = 0.42 %
  77 K: x = 1.171, error 11.17 %, x^2/12 = 11.42 %
  20 K: x = 4.508, error 130.42 %, x^2/12 = 169.34 %
summed error reaches 10 % at x = 1.106, T = 81.5 K
PASS
```
